# Near-Degenerate Contact Resistivity Without Subtracting Nearly Equal Currents: a numerical check

```python
"""Specific contact resistivity rho_c of a depleted metal-semiconductor contact.

Result under test:
  1/rho_c = e^2 m/(2 pi^2 hbar^3) * integral_0^inf T(E) f(E) dE,
and the loss of accuracy when dJ/dV is formed from two nearly equal currents:
  relative error ~ u*v0/V,  v0 = integral(T*S)/(e*integral(T*f)).
Symbols: E normal energy from the bulk band edge, f Fermi function,
S = kT*ln(1+exp((mu-E)/kT)), T WKB transmission (1 above the barrier),
mu Fermi energy, top = barrier top, E00 tunnelling energy, u unit roundoff.
Energies are in eV and biases in volt unless a name says otherwise.
"""
import heapq
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

QE, HBAR = sc.e, sc.hbar
ORDER = 10
NODES, WEIGHTS = np.polynomial.legendre.leggauss(ORDER)
ROUNDOFF = 2.0**-53


class Contact:
    """Model contact; doping in cm^-3, temperature in K."""

    def __init__(self, doping, temperature=300.0, barrier=0.4,
                 mass_ratio=0.3, eps=12.0):
        self.doping, self.barrier, self.eps = doping, barrier, eps
        self.mass = mass_ratio * sc.m_e
        self.kT = sc.k * temperature / QE
        density = doping * 1e6
        scale = (2 * self.mass * self.kT * QE / HBAR**2)**1.5 / (2 * np.pi**2)

        def excess(eta):
            edge = math.sqrt(max(eta, 0.0))
            end = math.sqrt(max(eta, 0.0) + 50.0)
            g = lambda x: 2 * x * x * expit(eta - x * x)
            total = quad(g, 0, edge, limit=200)[0]
            total += quad(g, edge, end, limit=200)[0]
            return scale * total / density - 1

        self.mu = self.kT * brentq(excess, -20, 600, xtol=1e-12)
        self.top = self.mu + barrier
        charge2 = QE**2 / (4 * np.pi * sc.epsilon_0)  # Gaussian e^2 in J m
        self.E00 = HBAR * math.sqrt(
            np.pi * charge2 * density / (self.mass * eps)) / QE
        self.width = math.sqrt(2 * eps * sc.epsilon_0 * self.top * QE
                               / (QE**2 * density))
        self.prefactor = QE**3 * self.mass / (2 * np.pi**2 * HBAR**3)

    def fermi(self, E):
        return expit((self.mu - E) / self.kT)

    def resistivity(self, integral):
        """Ohm cm^2 from the energy integral in eV."""
        return 1e4 / (self.prefactor * integral)


def transmission(E, top, E00):
    u = np.clip(np.asarray(E, dtype=float) / top, 1e-300, 1.0)
    s = np.sqrt(1 - u)
    return np.exp(-top / E00 * (s - u * np.log((1 + s) / np.sqrt(u))))


def gauss(func, a, b):
    half = 0.5 * (b - a)
    return half * float(np.dot(WEIGHTS, func(a + half * (NODES + 1))))


def adaptive(func, a, b, rtol):
    """Split the panel with the largest error estimate until rtol is met."""
    evaluations = ORDER

    def panel(lo, hi, whole):
        mid = 0.5 * (lo + hi)
        left, right = gauss(func, lo, mid), gauss(func, mid, hi)
        return (-abs(whole - left - right), lo, hi, left, right)

    heap = [panel(a, b, gauss(func, a, b))]
    evaluations += 2 * ORDER
    while True:
        total = math.fsum(v for p in heap for v in p[3:])
        error = math.fsum(-p[0] for p in heap)
        if error <= rtol * abs(total):
            return total, evaluations
        assert len(heap) < 1000, "adaptive integration did not converge"
        _, lo, hi, left, right = heapq.heappop(heap)
        mid = 0.5 * (lo + hi)
        heapq.heappush(heap, panel(lo, mid, left))
        heapq.heappush(heap, panel(mid, hi, right))
        evaluations += 4 * ORDER


def below_top(c, kernel, bias=0.0):
    """Integrand in theta, where E = top*sin(theta)^2."""
    top = c.top - bias

    def integrand(theta):
        sine = np.sin(theta)
        E = top * sine**2
        return (transmission(E, top, c.E00) * kernel(E)
                * 2 * top * sine * np.cos(theta))
    return integrand


def energy_integral(c, kernel, bias=0.0, rtol=1e-12):
    """Integral of T(E, bias)*kernel(E) over all E > 0."""
    top = c.top - bias
    tunnel = adaptive(below_top(c, kernel, bias), 0, np.pi / 2, rtol)[0]
    over = adaptive(lambda y: c.kT * kernel(top + c.kT * y), 0, 45, rtol)[0]
    return tunnel + over


def flux(c, source_mu, bias, rtol=1e-12):
    supply = lambda E: c.kT * np.log1p(np.exp((source_mu - E) / c.kT))
    return energy_integral(c, supply, bias, rtol)


def subtracted_current(c, V):
    return flux(c, c.mu, V) - flux(c, c.mu - V, V)


def stable_current(c, V):
    drive = math.expm1(-V / c.kT)
    kernel = lambda E: -c.kT * np.log1p(c.fermi(E) * drive)
    return energy_integral(c, kernel, V)


c = Contact(2e19)
G = energy_integral(c, c.fermi)
rho = c.resistivity(G)

# WKB exponent: closed form against the integral over position
for fraction in (0.05, 0.3, 0.8):
    E = fraction * c.top
    turning = c.width * (1 - math.sqrt(fraction))
    wave = lambda x: math.sqrt(max(0.0, 2 * c.mass * QE * (
        c.top * (1 - x / c.width)**2 - E))) / HBAR
    direct = 2 * quad(wave, 0, turning, epsrel=1e-10)[0]
    closed = -math.log(float(transmission(E, c.top, c.E00)))
    assert abs(closed / direct - 1) < 1e-6

# Conductance from the three-dimensional sum over wave vectors
x200, w200 = np.polynomial.legendre.leggauss(200)
to_k = lambda energy: math.sqrt(2 * c.mass * energy * QE) / HBAR
k_par = 0.5 * to_k(c.mu + 45 * c.kT) * (x200 + 1)
w_par = 0.5 * to_k(c.mu + 45 * c.kT) * w200
E_par = (HBAR * k_par)**2 / (2 * c.mass * QE)
G_sum = 0.0
for lo, hi in ((0.0, to_k(c.top)), (to_k(c.top), to_k(c.top + 45 * c.kT))):
    kx = lo + 0.5 * (hi - lo) * (x200 + 1)
    Ex = (HBAR * kx)**2 / (2 * c.mass * QE)
    a = (c.mu - Ex[:, None] - E_par[None, :]) / c.kT
    window = expit(a) * expit(-a) / (c.kT * QE)
    inner = window @ (w_par * 2 * np.pi * k_par)
    G_sum += np.dot(0.5 * (hi - lo) * w200, HBAR * kx / c.mass
                    * transmission(Ex, c.top, c.E00) * inner)
G_sum *= QE**2 * 2 / (2 * np.pi)**3
rho_sum = 1e4 / G_sum
assert abs(rho_sum / rho - 1) < 1e-6

# Thirty-digit reference and derivative with the barrier moving under bias
mp.mp.dps = 30
mkT, mmu, mE00 = mp.mpf(c.kT), mp.mpf(c.mu), mp.mpf(c.E00)


def mp_integral(kernel, above, bias):
    top = mmu + mp.mpf(c.barrier) - bias

    def integrand(t):
        sn, cs = mp.sin(t), mp.cos(t)
        action = top / mE00 * (cs - sn**2 * mp.log((1 + cs) / sn))
        return mp.exp(-action) * kernel(top * sn**2) * 2 * top * sn * cs
    return mp.quad(integrand, [0, mp.pi / 8, mp.pi / 4, mp.pi / 2]) + above(top)


def mp_flux(source, bias):
    return mp_integral(
        lambda E: mkT * mp.log(1 + mp.exp((source - E) / mkT)),
        lambda top: -mkT**2 * mp.re(mp.polylog(2, -mp.exp((source - top) / mkT))),
        bias)


G_ref = mp_integral(lambda E: 1 / (1 + mp.exp((E - mmu) / mkT)),
                    lambda top: mkT * mp.log(1 + mp.exp((mmu - top) / mkT)),
                    mp.mpf(0))
h = mp.mpf(10)**-8
J_plus = mp_flux(mmu, h) - mp_flux(mmu - h, h)
J_minus = mp_flux(mmu, -h) - mp_flux(mmu + h, -h)
mp_difference = float(abs((J_plus - J_minus) / (2 * h) / G_ref - 1))
adaptive_error = float(abs(mp.mpf(G) / G_ref - 1))
assert mp_difference < 1e-11
assert adaptive_error < 1e-11
G_exact = float(G_ref)

# First truncation coefficient against the stable current
F0 = flux(c, c.mu, 0.0)
v0 = F0 / G
mean_s = energy_integral(c, lambda E: np.sqrt(np.maximum(
    0.0, 1 - E / c.top)) * c.fermi(E), rtol=1e-9) / G
mean_hole = energy_integral(
    c, lambda E: c.fermi(E) * expit((E - c.mu) / c.kT)) / G
c1 = mean_s / c.E00 - mean_hole / (2 * c.kT)
c1_measured = (stable_current(c, 1e-6) / 1e-6 / G_exact - 1) / 1e-6
assert abs(c1_measured / c1 - 1) < 1e-3

# Finite-difference errors, median over 15 neighbouring bias steps


def median_error(current, step, central):
    errors = []
    for V in step * np.linspace(0.95, 1.05, 15):
        if central:
            slope = (current(c, V) - current(c, -V)) / (2 * V)
        else:
            slope = current(c, V) / V
        errors.append(abs(slope / G_exact - 1))
    return float(np.median(errors))


steps = [1e-2, 1e-4, 1e-6, 1e-8, 1e-10, 1e-12, 1e-14]
table = {s: (median_error(subtracted_current, s, False),
             median_error(subtracted_current, s, True),
             median_error(stable_current, s, True)) for s in steps}
for s in (1e-8, 1e-10, 1e-12):
    assert 0.02 < table[s][1] / (ROUNDOFF * v0 / s) < 50
assert 1e3 < table[1e-12][1] / table[1e-8][1] < 1e5
for s in (1e-8, 1e-10, 1e-12, 1e-14):
    assert table[s][2] < 1e-11
best_step = math.sqrt(ROUNDOFF * v0 / abs(c1))
best_error = 2 * math.sqrt(ROUNDOFF * v0 * abs(c1))
best_measured = median_error(subtracted_current, best_step, False)
assert 0.1 < best_measured / best_error < 10

# Quadrature error: unequal meshes against one common mesh
V = 1e-6
delta = flux(c, c.mu, 0.0, 1e-3) / F0 - 1
J_true = stable_current(c, V)
J_unequal = flux(c, c.mu, V, 1e-3) - flux(c, c.mu - V, V)
J_common = flux(c, c.mu, V, 1e-3) - flux(c, c.mu - V, V, 1e-3)
unequal_error = (J_unequal - J_true) / (G * V)
common_error = (J_common - J_true) / (G * V)
assert abs(unequal_error / (delta * v0 / V) - 1) < 0.05
assert abs(common_error) < 0.05 * abs(unequal_error)

# Sharp Fermi edge at 4 K: adaptive against uniform panels, equal effort
cold = Contact(2e19, temperature=4.0)
edges = [max(0.0, cold.mu + n * cold.kT) for n in (-40, -10, 0, 10, 60)]
edges = [0.0] + edges
plain = lambda E: float(transmission(E, cold.top, cold.E00) * cold.fermi(E))
cold_ref = sum(quad(plain, a, b, epsabs=0, epsrel=1e-12, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]) if b > a)
cold_func = below_top(cold, cold.fermi)
cold_value, cold_count = adaptive(cold_func, 0, np.pi / 2, 1e-10)
grid = np.linspace(0, np.pi / 2, cold_count // ORDER + 1)
cold_uniform = math.fsum(gauss(cold_func, a, b)
                         for a, b in zip(grid[:-1], grid[1:]))
cold_error = abs(cold_value / cold_ref - 1)
uniform_error = abs(cold_uniform / cold_ref - 1)
assert cold_error < 1e-9
assert uniform_error > 30 * cold_error

# Occupation approximations and doping sweep
step_integral = quad(lambda E: float(transmission(E, c.top, c.E00)),
                     0, c.mu, epsabs=0, epsrel=1e-10)[0]
sweep = []
for doping in (2e18, 5e18, 1e19, 2e19, 5e19):
    d = Contact(doping)
    g = energy_integral(d, d.fermi)
    boltz = energy_integral(d, lambda E: np.exp((d.mu - E) / d.kT))
    mean_E = energy_integral(d, lambda E: E * d.fermi(E)) / g
    volt = flux(d, d.mu, 0.0) / g
    assert volt >= d.kT
    sweep.append((doping, d.mu / d.kT, d.E00 / d.kT, d.resistivity(g),
                  g / boltz, mean_E, volt))
ratios = [row[4] for row in sweep]
assert all(a > b for a, b in zip(ratios[:-1], ratios[1:]))
dilute = Contact(2e19)
dilute.mu = -10 * dilute.kT
dilute.top = dilute.mu + dilute.barrier
dilute_ratio = (flux(dilute, dilute.mu, 0.0)
                / energy_integral(dilute, dilute.fermi) / dilute.kT)
assert abs(dilute_ratio - 1) < 1e-4

print(f"mass = {c.mass/sc.m_e:.2f} m_e, permittivity = {c.eps:.0f}")
print(f"doping = {c.doping:.1e} cm^-3, barrier phi_B = {c.barrier:.2f} eV")
print(f"kT at 300 K = {c.kT:.6f} eV")
print(f"mu = {c.mu:.6f} eV, mu/kT = {c.mu/c.kT:.4f}")
print(f"barrier top = {c.top:.6f} eV, E00 = {c.E00:.6f} eV")
print(f"depletion width = {c.width*1e9:.4f} nm")
print(f"integral of T*f = {G:.8e} eV")
print(f"rho_c = {rho:.8e} ohm cm^2 = {rho*1e-4:.4e} ohm m^2")
print(f"rho_c from wave-vector sum = {rho_sum:.8e} ohm cm^2")
print(f"adaptive relative error = {adaptive_error:.1e}")
print(f"30-digit difference, relative deviation = {mp_difference:.1e}")
print(f"rho_c, Boltzmann occupation = {rho*sweep[3][4]:.4e} ohm cm^2")
print(f"rho_c, step occupation = {c.resistivity(step_integral):.4e} ohm cm^2")
print(f"v0 = {v0:.6f} V, unit roundoff u = {ROUNDOFF:.3e}")
print(f"mean s = {mean_s:.5f}, mean (1-f) = {mean_hole:.5f}")
print(f"c1 formula = {c1:.5f} 1/V, measured = {c1_measured:.5f} 1/V")
print("relative errors of dJ/dV (medians):")
print("step [V] | one-sided | central | stable central | u*v0/step")
for s in steps:
    one, two, good = table[s]
    print(f"{s:.0e} | {one:.1e} | {two:.1e} | {good:.1e} "
          f"| {ROUNDOFF*v0/s:.1e}")
print(f"balanced one-sided step = {best_step:.2e} V")
print(f"its error: predicted {best_error:.1e}, measured {best_measured:.1e}")
print(f"loose-mesh relative flux error = {delta:.3e}")
print(f"unequal meshes at {V:.0e} V: relative error {unequal_error:.3e}")
print(f"common loose mesh at {V:.0e} V: relative error {common_error:.3e}")
print(f"4 K: evaluations = {cold_count}, adaptive error = {cold_error:.1e}")
print(f"4 K: uniform panels, equal effort, error = {uniform_error:.1e}")
print("N [cm^-3] | mu/kT | E00/kT | rho_c [ohm cm^2] | "
      "rho_Boltzmann/rho_c | mean E [eV] | v0 [V]")
for row in sweep:
    print("{:.0e} | {:.3f} | {:.3f} | {:.4e} | {:.4f} | {:.4f} | {:.5f}"
          .format(*row))
print(f"v0/(kT/e) at mu = -10 kT: {dilute_ratio:.6f}")
print("all good")
```

Printed output:

```
mass = 0.30 m_e, permittivity = 12
doping = 2.0e+19 cm^-3, barrier phi_B = 0.40 eV
kT at 300 K = 0.025852 eV
mu = 0.082525 eV, mu/kT = 3.1922
barrier top = 0.482525 eV, E00 = 0.043761 eV
depletion width = 5.6568 nm
integral of T*f = 7.33201293e-05 eV
rho_c = 2.80927057e-06 ohm cm^2 = 2.8093e-10 ohm m^2
rho_c from wave-vector sum = 2.80927057e-06 ohm cm^2
adaptive relative error = 5.4e-15
30-digit difference, relative deviation = 3.9e-15
rho_c, Boltzmann occupation = 1.5693e-06 ohm cm^2
rho_c, step occupation = 1.0620e-05 ohm cm^2
v0 = 0.031442 V, unit roundoff u = 1.110e-16
mean s = 0.83792, mean (1-f) = 0.76553
c1 formula = 4.34153 1/V, measured = 4.34157 1/V
relative errors of dJ/dV (medians):
step [V] | one-sided | central | stable central | u*v0/step
1e-02 | 4.8e-02 | 3.9e-03 | 3.9e-03 | 3.5e-16
1e-04 | 4.3e-04 | 3.9e-07 | 3.9e-07 | 3.5e-14
1e-06 | 4.3e-06 | 4.0e-11 | 3.9e-11 | 3.5e-12
1e-08 | 4.3e-08 | 5.4e-10 | 9.3e-15 | 3.5e-10
1e-10 | 4.7e-08 | 4.6e-08 | 5.6e-15 | 3.5e-08
1e-12 | 4.1e-06 | 3.2e-06 | 5.6e-15 | 3.5e-06
1e-14 | 2.9e-04 | 3.1e-04 | 5.6e-15 | 3.5e-04
balanced one-sided step = 8.97e-10 V
its error: predicted 7.8e-09, measured 3.6e-09
loose-mesh relative flux error = 1.731e-09
unequal meshes at 1e-06 V: relative error 5.441e-05
common loose mesh at 1e-06 V: relative error 1.812e-09
4 K: evaluations = 550, adaptive error = 4.2e-12
4 K: uniform panels, equal effort, error = 2.1e-03
N [cm^-3] | mu/kT | E00/kT | rho_c [ohm cm^2] | rho_Boltzmann/rho_c | mean E [eV] | v0 [V]
2e+18 | -0.553 | 0.535 | 1.9675e-03 | 0.9999 | 0.2890 | 0.02585
5e+18 | 0.614 | 0.846 | 2.7783e-04 | 0.9921 | 0.2256 | 0.02595
1e+19 | 1.716 | 1.197 | 3.1954e-05 | 0.8996 | 0.1686 | 0.02701
2e+19 | 3.192 | 1.693 | 2.8093e-06 | 0.5586 | 0.1403 | 0.03144
5e+19 | 6.246 | 2.676 | 1.5605e-07 | 0.0862 | 0.1603 | 0.04669
v0/(kT/e) at mu = -10 kT: 1.000006
all good
```
